**Radical penetration into a cylindrical pore: L = d/√(3γ)**

For a small loss probability γ per wall hit, the radical density in a long pore of diameter d decays over the depth L = d/√(3γ). The program traces single flights in three dimensions and asserts the mean chord d, the mean flight time d/v (v is the mean thermal speed) and the distribution of axial steps; quadrature confirms the mean square step 2d²/3. It then solves the wall-to-wall integral equation, which makes no diffusion assumption, for γ from 0.03 to 0.00001. It asserts that the decay length fitted between the depths L and 2.5L agrees with the formula within a relative error d/L; the output shows agreement within 0.5% for this window. At γ = 0.03 a fit between 2L and 4L would lie 5% above the formula, since the profile is not a pure exponential. Further assertions cover the algebraic tail very deep in the pore, the extension to radicals that wander on the wall, and the range of the wall attraction. For oxygen atoms with d = 3 nm and γ = 0.003 the output gives L = 31.6 nm. It also sizes some neglected effects from rough inputs; of the changes in L that it computes, the one from wandering on the wall can be the largest.

## Numerical check

```python
"""Penetration of radicals into a long cylindrical pore.

Result under test: for small loss probability gamma per wall hit, the radical
density decays with depth as exp(-z/L), L = d/sqrt(3 gamma), d = pore diameter.
Model: collision-free flights, cosine re-emission from the wall.
In the tests lengths are in units of d; x = z/d is the reduced depth.
F(x): chance that one flight advances by more than x in a chosen direction.
eta(x): flux onto the wall at x, relative to the flux in the gas outside.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_toeplitz
from scipy.signal import fftconvolve

rng = np.random.default_rng(12345)


def advance_probability(x):
    # Equals (x^2+1/2)/sqrt(x^2+1) - x, written without cancellation.
    s = np.sqrt(x * x + 1.0)
    return 1.0 / (4.0 * s * (x * x + 0.5 + x * s))


def depth_formula(gamma):
    return 1.0 / np.sqrt(3.0 * gamma)


def solve_wall_flux(gamma, length, h=0.1, wander_variance=0.0):
    """Solve the wall-to-wall integral equation on cells of width h."""
    j = np.arange(int(length / h))
    kernel = np.empty(len(j))
    kernel[0] = 1.0 - 2.0 * advance_probability(h / 2)
    kernel[1:] = (advance_probability((j[1:] - 0.5) * h)
                  - advance_probability((j[1:] + 0.5) * h))
    if wander_variance > 0:
        # Each flight is followed by a two-sided exponential step on the wall.
        full = np.concatenate((kernel[:0:-1], kernel))
        offset = np.abs(np.arange(-len(j) + 1, len(j))) * h
        step = np.exp(-offset / np.sqrt(wander_variance / 2))
        step /= step.sum()
        kernel = fftconvolve(full, step, mode="same")[len(j) - 1:]
    column = -(1.0 - gamma) * kernel
    column[0] += 1.0
    x = (j + 0.5) * h
    return x, solve_toeplitz(column, advance_probability(x))


def fitted_depth(x, eta, scale):
    window = (x > scale) & (x < 2.5 * scale)
    return -1.0 / np.polyfit(x[window], np.log(eta[window]), 1)[0]


# --- One flight, traced in three dimensions from a point on the wall ---
samples = 2_000_000
u = rng.random(samples)
psi = 2 * np.pi * rng.random(samples)
normal = np.sqrt(u)
tangent = np.sqrt(1 - u) * np.cos(psi)
axial = np.sqrt(1 - u) * np.sin(psi)
chord = normal / (normal**2 + tangent**2)
speed = np.sqrt(2 * rng.gamma(2.0, size=samples))   # flux-weighted Maxwell
mean_speed = np.sqrt(8 / np.pi)                     # same units, kT/m = 1
flight_time = np.mean(chord / speed) * mean_speed   # in units d/v
for x_test in (0.3, 1.0, 2.0):
    traced = np.mean(np.abs(chord * axial) > x_test) / 2
    assert abs(traced - advance_probability(x_test)) < 1e-3
assert abs(np.mean(chord) - 1) < 5e-3
assert abs(flight_time - 1) < 5e-3
step_variance = 4 * quad(lambda x: x * advance_probability(x), 0, np.inf)[0]
assert abs(step_variance - 2 / 3) < 1e-6
diffusion_ratio = step_variance / (2 * flight_time)
assert abs(diffusion_ratio - 1 / 3) < 3e-3
print("One flight in the pore (d = diameter, v = mean speed)")
print(f"mean chord, ray tracing: {np.mean(chord):.4f} d")
print(f"mean flight time, ray tracing: {flight_time:.4f} d/v")
print(f"mean square axial step, quadrature: {step_variance:.6f} d^2")
print(f"diffusion coefficient: {diffusion_ratio:.4f} d v")

# --- Decay length from the integral equation against the formula ---
print("Decay length: gamma, formula (d), integral equation (d), ratio")
for gamma in (3e-2, 1e-2, 3e-3, 1e-3, 1e-4, 1e-5):
    L = depth_formula(gamma)
    x, eta = solve_wall_flux(gamma, 8 * L)
    found = fitted_depth(x, eta, L)
    print(f"  {gamma:.0e}  {L:8.3f}  {found:8.3f}  {found / L:.4f}")
    # Kinetic corrections are of relative order d/L.
    assert abs(found / L - 1) < 1 / L

# --- Algebraic tail far beyond the exponential region ---
gamma_tail = 0.05
x, eta = solve_wall_flux(gamma_tail, 600)
tail_ratio = []
for depth in (100, 200):
    i = np.argmin(np.abs(x - depth))
    tail_ratio.append(eta[i] * 8 * gamma_tail * x[i]**3)
assert abs(tail_ratio[1] - 1) < 0.08
assert abs(tail_ratio[1] - 1) < abs(tail_ratio[0] - 1)
print(f"Tail test at gamma = {gamma_tail}: flux / [1/(8 gamma x^3)]")
print(f"  at 100 d: {tail_ratio[0]:.4f}; at 200 d: {tail_ratio[1]:.4f}")

# --- Wandering on the wall between flights ---
gamma_w, variance_w = 1e-4, 2 / 3
L_w = np.sqrt((2 / 3 + variance_w) / (2 * gamma_w))
x, eta = solve_wall_flux(gamma_w, 8 * L_w, wander_variance=variance_w)
found_w = fitted_depth(x, eta, L_w)
assert abs(found_w / L_w - 1) < 0.02
print(f"Wandering test, gamma = {gamma_w:.0e}, variance {variance_w:.4f} d^2:")
print(f"  formula {L_w:.3f} d, integral equation {found_w:.3f} d")

# --- Worked example: O atoms in a long straight pore, as a simple model
# of a porous organosilicate film ---
d_nm, gamma, temperature, pressure_mtorr = 3.0, 0.003, 300.0, 50.0
mass = 15.999 * const.atomic_mass
atom_nm, hop_nm = 0.3, 0.3
contact_energy_ev, tortuosity = 0.15, 1.5
kT = const.k * temperature
kT_ev = kT / const.e
v = np.sqrt(8 * kT / (np.pi * mass))
D = d_nm * 1e-9 * v / 3
lifetime = d_nm * 1e-9 / (gamma * v)
L_nm = d_nm * depth_formula(gamma)
assert abs(np.sqrt(D * lifetime) * 1e9 / L_nm - 1) < 1e-12
L = L_nm / d_nm
x, eta = solve_wall_flux(gamma, 40 * L)
kinetic_nm = d_nm * fitted_depth(x, eta, L)
print(f"Example: d = {d_nm} nm, gamma = {gamma}, T = {temperature:.0f} K,")
print(f"  pressure = {pressure_mtorr:.0f} mTorr, O atoms")
print(f"mean speed: {v:.1f} m/s")
print(f"Knudsen diffusion coefficient: {D * 1e4:.3e} cm2/s")
print(f"mean number of wall hits to loss, deep in pore: {1 / gamma:.0f}")
print(f"mean flight time to loss, deep in pore: {lifetime * 1e9:.3f} ns")
print(f"penetration depth L, formula: {L_nm:.2f} nm")
print(f"decay length, integral equation: {kinetic_nm:.2f} nm")
print("Profile: z/L, z (nm), wall flux / outside flux, exp(-z/L)")
for m in (0.5, 1, 2, 3, 5, 8, 12):
    value = np.exp(np.interp(m * L, x, np.log(eta)))
    print(f"  {m:4.1f}  {m * L_nm:6.1f}  {value:.3e}  {np.exp(-m):.3e}")

# --- Size of neglected effects, for the same numbers ---
pressure = pressure_mtorr * 1e-3 * const.torr
free_path = kT / (np.sqrt(2) * np.pi * (atom_nm * 1e-9)**2 * pressure)
print("Neglected effects (rough inputs)")
print(f"atom diameter and hop length: {atom_nm} nm, {hop_nm} nm")
print(f"gas mean free path: {free_path * 1e3:.2f} mm")
print(f"mean free path / pore diameter: {free_path / (d_nm * 1e-9):.2e}")
print(f"L with atom size taken off d: {(d_nm - atom_nm) * L:.2f} nm")
print(f"straight depth at tortuosity {tortuosity}: {L_nm / tortuosity:.2f} nm")
L_double = d_nm * depth_formula(2 * gamma)
print(f"L if reaction doubles the loss per hit: {L_double:.2f} nm")

# Hopping simulation: mean number of hops before desorption is hop_ratio.
hop_ratio = np.exp(0.05 / kT_ev)
position = np.zeros(200_000)
active = np.arange(position.size)
while active.size:
    active = active[rng.random(active.size) < hop_ratio / (1 + hop_ratio)]
    direction = rng.integers(0, 4, active.size)
    position[active] += (direction == 0).astype(float) - (direction == 1)
simulated_variance = np.mean(position**2)
assert abs(simulated_variance / (hop_ratio / 2) - 1) < 0.03
print("Wall wandering: Delta (eV), mean hops, variance (nm2), L (nm)")
for delta in (0.05, 0.10, 0.15):
    hops = np.exp(delta / kT_ev)
    w = hops * hop_nm**2 / 2
    L_hop = np.sqrt((2 * d_nm**2 / 3 + w) / (2 * gamma))
    print(f"  {delta:.2f}  {hops:7.1f}  {w:7.3f}  {L_hop:7.2f}")
delta_equal = kT_ev * np.log(4 * d_nm**2 / (3 * hop_nm**2))
print(f"Delta where wandering equals flights: {delta_equal:.3f} eV")

# Sum of inverse-sixth-power attractions: pore axis against a flat wall.
def attraction(z, r):
    return 2 * np.pi * r / (r * r + z * z)**3


axis_sum = 2 * dblquad(attraction, 1, np.inf, 0, np.inf)[0]
flat_sum = dblquad(attraction, 0, np.inf, 1, np.inf)[0]
axis_factor = axis_sum / flat_sum
assert abs(axis_factor - 3 * np.pi / 2) < 1e-4
axis_ev = contact_energy_ev * axis_factor * (atom_nm / (d_nm / 2))**3
print(f"wall attraction: {contact_energy_ev} eV at {atom_nm} nm from flat wall")
print(f"attraction on pore axis: {axis_ev:.4f} eV = {axis_ev / kT_ev:.3f} kT")
print("done: every assertion held")
```

Output:

```
One flight in the pore (d = diameter, v = mean speed)
mean chord, ray tracing: 1.0008 d
mean flight time, ray tracing: 1.0013 d/v
mean square axial step, quadrature: 0.666667 d^2
diffusion coefficient: 0.3329 d v
Decay length: gamma, formula (d), integral equation (d), ratio
  3e-02     3.333     3.317  0.9952
  1e-02     5.774     5.761  0.9978
  3e-03    10.541    10.530  0.9990
  1e-03    18.257    18.250  0.9996
  1e-04    57.735    57.750  1.0003
  1e-05   182.574   182.665  1.0005
Tail test at gamma = 0.05: flux / [1/(8 gamma x^3)]
  at 100 d: 1.0704; at 200 d: 1.0311
Wandering test, gamma = 1e-04, variance 0.6667 d^2:
  formula 81.650 d, integral equation 81.683 d
Example: d = 3.0 nm, gamma = 0.003, T = 300 K,
  pressure = 50 mTorr, O atoms
mean speed: 630.1 m/s
Knudsen diffusion coefficient: 6.301e-03 cm2/s
mean number of wall hits to loss, deep in pore: 333
mean flight time to loss, deep in pore: 1.587 ns
penetration depth L, formula: 31.62 nm
decay length, integral equation: 31.59 nm
Profile: z/L, z (nm), wall flux / outside flux, exp(-z/L)
   0.5    15.8  5.511e-01  6.065e-01
   1.0    31.6  3.303e-01  3.679e-01
   2.0    63.2  1.209e-01  1.353e-01
   3.0    94.9  4.491e-02  4.979e-02
   5.0   158.1  6.485e-03  6.738e-03
   8.0   253.0  4.454e-04  3.355e-04
  12.0   379.5  3.798e-05  6.144e-06
Neglected effects (rough inputs)
atom diameter and hop length: 0.3 nm, 0.3 nm
gas mean free path: 1.55 mm
mean free path / pore diameter: 5.18e+05
L with atom size taken off d: 28.46 nm
straight depth at tortuosity 1.5: 21.08 nm
L if reaction doubles the loss per hit: 22.36 nm
Wall wandering: Delta (eV), mean hops, variance (nm2), L (nm)
  0.05      6.9    0.311    32.43
  0.10     47.9    2.153    36.86
  0.15    331.0   14.897    59.02
Delta where wandering equals flights: 0.126 eV
wall attraction: 0.15 eV at 0.3 nm from flat wall
attraction on pore axis: 0.0057 eV = 0.219 kT
done: every assertion held
```
